# Legendre-Moment Hierarchy for Ion Ranges from the Backward Transport Equation, part 2

An ion of energy \(E\) starts at depth \(x=0\), with direction cosine \(\eta\) to the depth axis, in a homogeneous random medium that fills all space and has \(N\) atoms per unit volume. We seek the moments of its final depth \(x\). The probability of coming to rest between \(x\) and \(x+dx\) is \(F(x,E,\eta)\,dx\). Any consistent units may be used; the example uses nm and eV or keV.

A collision with cross section \(d\sigma\) transfers energy \(T=tE\) and deflects the ion by the laboratory angle \(\phi\). With \(\mu\) the target-to-ion mass ratio and \(\gamma\) the largest \(t\),

\[
\cos\phi=\frac{2-(1+\mu)t}{2\sqrt{1-t}} . \tag{1}
\]

\[
\gamma=\frac{4\mu}{(1+\mu)^2}. \tag{2}
\]

Between collisions the ion loses energy to electrons, without deflection, at the rate \(NS_e\) per unit path, where \(S_e\) is the electronic stopping cross section. Over a first short path \(\delta R\),

\[
\begin{aligned}
F(x,E,\eta)={}&N\delta R\int d\sigma\,
\big\langle F(x-\eta\delta R,E-T,\eta')\big\rangle_\psi\\
&+\Big(1-N\delta R\int d\sigma\Big)
F(x-\eta\delta R,E-NS_e\delta R,\eta).
\end{aligned}\tag{3}
\]

Here \(\eta'\) is the direction cosine after the collision, averaged over the azimuth \(\psi\).

The moment \(F_l^n(E)\) is the average of \(x^nP_l(\eta)\) over uniformly distributed \(\eta\), with \(P_l\) the Legendre polynomials. It obeys

\[
\boxed{\begin{aligned}
n\big[lF_{l-1}^{n-1}+(l+1)F_{l+1}^{n-1}\big]
=(2l+1)\Big\{&N\!\int\! d\sigma\,[F_l^n(E)-P_l(\cos\phi)F_l^n(E-T)]\\
&+NS_e\frac{dF_l^n}{dE}\Big\}.
\end{aligned}}\tag{12}
\]

The left side is the source. Also \(F_l^0=\delta_{l0}\), \(F_l^n(0)=0\) for \(n\ge1\), and

\[
F_l^n=0\quad\text{if } l>n\text{ or }l+n\text{ is odd}. \tag{14}
\]

The projected range \(R_p\) is the mean depth at normal incidence, \(\eta=1\). There \(\sigma_x\) and \(\sigma_y\) are the stragglings (standard deviations) of depth and of one lateral coordinate. With \(\langle\cdot\rangle_\eta\) the mean for a given \(\eta\),

\[
R_p=3F_1^1,\qquad
\langle x^2\rangle_\eta=F_0^2+5F_2^2P_2(\eta). \tag{15}
\]

\[
\sigma_x^2=F_0^2+5F_2^2-R_p^2,\qquad
\sigma_y^2=F_0^2-\tfrac52F_2^2. \tag{16}
\]

For power-law scattering with constant \(C\) and exponent \(m\), the cross section, natural length \(L\) and collision integrals \(I_l\) are

\[
d\sigma=C E^{-m}T^{-1-m}dT,\qquad 0<m<1, \tag{17}
\]

\[
L(E)=\frac{E^{2m}}{NC}. \tag{18}
\]

\[
I_l(p)=\int_0^\gamma dt\,t^{-1-m}\big[1-P_l(\cos\phi)(1-t)^p\big]. \tag{19}
\]

Without electronic stopping, the first two orders are

\[
F_1^1=\frac{L}{3I_1(2m)},\quad
F_0^2=\frac{2L^2}{3I_1(2m)I_0(4m)},\quad
F_2^2=\frac{4L^2}{15I_1(2m)I_2(4m)}. \tag{21}
\]

### Equal masses

For \(\mu=1\), (1) and (2) give \(\cos\phi=\sqrt{1-t}\) and \(\gamma=1\). The integrals then follow from

\[
J(b)=\int_0^1t^{-1-m}[1-(1-t)^b]\,dt,\qquad b>0. \tag{22}
\]

Integrate by parts, using \(-t^{-m}/m\) as the integral of \(t^{-1-m}\). The boundary term is \(-1/m\) at \(t=1\) and vanishes at \(t=0\), where it behaves as \(t^{1-m}\). The remaining integral is a beta function:

\[
\begin{aligned}
J(b)&=-\frac1m+\frac bm\int_0^1t^{-m}(1-t)^{b-1}dt\\
&=\frac1m\left[\frac{\Gamma(1-m)\Gamma(b+1)}{\Gamma(b+1-m)}-1\right].
\end{aligned}\tag{23}
\]

For \(l=0\) and \(l=1\), comparison of (19) with (22) gives \(I_0(p)=J(p)\) and \(I_1(p)=J(p+\tfrac12)\). For \(l=2\), \(P_2(\cos\phi)=\tfrac32(1-t)-\tfrac12\), so

\[
\begin{aligned}
1-P_2(\cos\phi)(1-t)^p
&=\tfrac32[1-(1-t)^{p+1}]-\tfrac12[1-(1-t)^p],\\
I_2(p)&=\tfrac32J(p+1)-\tfrac12J(p).
\end{aligned}\tag{24}
\]

At \(m=1/3\) these formulas give \(I_1(2/3)=1.67423\), \(I_0(4/3)=1.83680\) and \(I_2(4/3)=3.04600\). Direct quadrature of (19) agrees with each to better than one part in \(10^6\).

### Adding electronic stopping

Let \(m=1/3\) and \(S_e\propto E^{1/2}\). Choose a reference energy \(E_0\), put \(e=E/E_0\), and from here on let \(L=L(E_0)\). Write \(F_l^n=L^nf_l^n(e)\). Multiplication of (12) by \(L\), followed by division by \((2l+1)L^n\), gives

\[
\begin{aligned}
&e^{-2m}\!\int_0^\gamma\! dt\,t^{-1-m}
[f_l^n(e)-P_l(\cos\phi)f_l^n(e(1-t))]
+k e^{1/2}\frac{df_l^n}{de}\\
&\hspace{2em}=\frac{n[lf_{l-1}^{n-1}+(l+1)f_{l+1}^{n-1}]}{2l+1},
\qquad k=\frac{NS_e(E_0)L}{E_0}.
\end{aligned}\tag{25}
\]

For a power of \(e\), the electronic term differs from the collision term by a factor proportional to \(k e^{1/2-1+2m}=k e^{1/6}\). This suggests the variable \(z=e^{1/6}\) and the form

\[
f_l^n=e^{2mn}g_l^n(z),\qquad g_l^n(z)\simeq\sum_{j=0}^{D}c_jz^j . \tag{26}
\]

Let \(p_j=2mn+j/6\). The collision term maps \(e^{p_j}\) to \(e^{p_j-2m}I_l(p_j)\), and the electronic term maps it to \(k p_j e^{p_j-1/2}\). Division by \(e^{2m(n-1)}\) gives

\[
\sum_{j=0}^{D}c_j\big[I_l(p_j)z^j+k p_jz^{j+1}\big]
=\frac{n[lg_{l-1}^{n-1}+(l+1)g_{l+1}^{n-1}]}{2l+1}. \tag{27}
\]

A finite polynomial is an approximation, so (27) is imposed at \(D+1\) Chebyshev points in \(0<z<1\), which gives one small linear system for each moment. For the gold example below, changing \(D\) from 10 to 7 alters every nonzero moment through order four, evaluated at \(E_0\), by less than one part in \(10^5\).

The first correction to the range can be found by hand. For \(n=l=1\) the source is the constant \(1/3\), so the coefficient of \(z\) in (27) gives \(c_1I_1(5/6)+k(2/3)c_0=0\). For equal masses, \(I_1(5/6)=J(4/3)=I_0(4/3)\). Hence, to first order in \(k\) and at \(e=1\),

\[
\frac{\delta R_p}{R_p}=\frac{c_1}{c_0}
=-\frac{2k}{3I_0(4/3)} . \tag{28}
\]

### Comparison with individual trajectories

The hierarchy was tested against random three-dimensional trajectories whose deflections were computed from centre-of-mass kinematics. The test case had \(\mu=0.5\), \(k=0.3\), \(m=1/3\), uniformly distributed \(\eta\) and 80,000 ions. Transfers below \(t=0.001\) were excluded from both calculations, because a trajectory must have a finite collision rate.

All moments with \(n=1\) to 4 and \(l=0\) to 5 were compared. The largest deviation was 0.96 standard errors among the moments allowed by (14), and 1.56 among those it forbids. To test the upper neighbour, \(F_1^3\) was recomputed without \(F_2^2\) in its source. It then missed the trajectory result by 45.6 standard errors.

### Gold ions of 50 keV in gold

The example is normal incidence on gold treated as a random medium, with \(\mu=1\), \(Z=79\) and \(E_0=50\) keV. As a model input, the face-centred cubic lattice constant is set to 0.408 nm; with four atoms per cell, this gives \(N=4/(0.408\ \mathrm{nm})^3=58.90\ \mathrm{nm^{-3}}\).

The Thomas–Fermi power-law approximation with \(m=1/3\) has, for equal masses,

\[
C=\frac\pi2\lambda a^2\left(\frac{2Z^2e_c^2}{a}\right)^{2/3},
\qquad a=\frac{0.8853\,a_0}{\sqrt{2Z^{2/3}}}, \tag{29}
\]

where \(a_0\) is the Bohr radius, \(e_c^2=q_e^2/(4\pi\varepsilon_0)\), \(q_e\) is the elementary charge and \(\lambda=1.309\) is the fitted constant of this approximation. The values are \(a=0.00772\) nm and \(C=2.1528\ \mathrm{nm^2\,eV^{2/3}}\). Equation (18) gives

\[
L=\frac{(50\,000)^{2/3}}{58.90\times2.1528}\ \mathrm{nm}=10.705\ \mathrm{nm}.
\]

Nuclear stopping is \(N\int T\,d\sigma=NC E^{1-2m}/(1-m)\), or 7006 eV/nm at 50 keV. For electronic stopping the Lindhard–Scharff formula is used,

\[
S_e=8\pi e_c^2a_0\,\frac{Z^{1/6}Z^2}{(2Z^{2/3})^{3/2}}\frac{v}{v_0}, \tag{30}
\]

with \(v\) the ion speed and \(v_0\) the Bohr speed. For an ion mass of 197 u, multiplication by \(N\) gives 660 eV/nm at 50 keV, so \(k=660\times10.705/50\,000=0.1413\).

Without electronic loss, \(R_p=10.705/1.67423=6.394\) nm and \(\sigma_x=3.731\) nm. Equation (28) predicts a relative range change of \(-2(0.1413)/(3\times1.83680)=-5.1\%\). The full solution of (25) gives \(R_p=6.084\) nm, a change of \(-4.8\%\).

The second-order moments with electronic loss are \(F_0^2=21.685\ \mathrm{nm^2}\) and \(F_2^2=5.3897\ \mathrm{nm^2}\). From (16),

\[
\begin{aligned}
\sigma_x^2&=21.685+5(5.3897)-6.084^2=11.62\ \mathrm{nm^2},\\
\sigma_y^2&=21.685-2.5(5.3897)=8.21\ \mathrm{nm^2}.
\end{aligned}
\]

The model results are therefore

\[
R_p=6.08\ \mathrm{nm}=60.8\ \text{Å},\qquad
\sigma_x=3.41\ \mathrm{nm},\qquad \sigma_y=2.87\ \mathrm{nm}. \tag{31}
\]

At third order, (12) shows the neighbour coupling in numbers. For \(n=3\), \(l=1\), the source divided by \(2l+1\) is \(F_0^2+2F_2^2=21.685+10.779=32.464\ \mathrm{nm^2}\). The upper neighbour supplies one third of it. The third and fourth moments give a skewness of 0.586 and a kurtosis of 3.241. A Gaussian has 0 and 3, so in this model the profile has a positive third central moment that a Gaussian with the same range and straggling would miss.

For a beam tilted by \(\alpha\) in the infinite medium, (15) and (16) combine to

\[
\sigma^2(\alpha)=\sigma_x^2\cos^2\alpha+\sigma_y^2\sin^2\alpha. \tag{32}
\]

This follows because \(\langle x^2\rangle_\eta\) is linear in \(\eta^2\) and has the values \(\sigma_x^2+R_p^2\) at \(\eta=1\) and \(\sigma_y^2\) at \(\eta=0\); subtracting \(R_p^2\eta^2\) gives (32). At \(45^\circ\), the mean depth is 4.30 nm and the standard deviation is 3.15 nm.

A second set of 80,000 trajectories, for the gold parameters and the same lower transfer limit, has a mean depth of 6.168 nm. Equation (12) with that limit gives 6.145 nm. The standard error is about \(3.41/\sqrt{80\,000}=0.012\) nm, so the difference is about two standard errors. The first four depth moments and both lateral mean squares passed a test at 4.5 standard errors. Values in (31) include the soft collisions omitted here.

### Conditions of use and the real material

The nuclear force law is the first limitation. It can be compared with the universal screened stopping formula, which for equal ions is

\[
\begin{aligned}
S_n&=2\pi a_UZ^2e_c^2\,s(\epsilon),\qquad
\epsilon=\frac{a_UE}{2Z^2e_c^2},\qquad
a_U=\frac{0.8854a_0}{2Z^{0.23}},\\
s(\epsilon)&=\frac{\ln(1+1.1383\epsilon)}
{2(\epsilon+0.01321\epsilon^{0.21226}+0.19593\sqrt\epsilon)} .
\end{aligned}\tag{33}
\]

Relative to the power law, this stopping is 0.907 at 50 keV and 0.553 at 1 keV. The path \(\int_0^{E_0}dE/[N(S_n+S_e)]\), computed from mean losses with the same electronic stopping, is 9.96 nm for the power law and 13.17 nm for the universal formula, an increase of 32%. The projected range grows less than the path. The cross section \(d\sigma=\pi a_U^2\,f(u)\,du/u^2\), with \(u=\epsilon\sqrt t\) and \(f(u)=d[u\,s(u)]/du\), has the stopping (33). With it, (12) gives \(R_p\approx6.92\) nm, \(\sigma_x\approx3.98\) nm and \(\sigma_y\approx3.51\) nm, increases of about 14%, 17% and 22%. This one-variable cross section is built to match the stopping and only approximates the angular distribution of the universal potential. The last digits of these values, especially of the stragglings, therefore belong to this cross section and not to the universal potential itself. The ratio of projected range to the mean-loss path falls from 0.61 to 0.53. The mean-loss path is only an estimate of the true mean path length, which is 9.03 nm for the power law and 11.39 nm for the universal cross section; with these lengths the ratio falls from 0.67 to 0.61. The digits in (31) therefore describe the stated model; as a prediction for gold, the choice of force law alone shifts the range by more than ten percent.

A real target also has a surface. In the trajectory calculation for the infinite medium, 0.95% of the ions cross the starting plane at some time, and 0.86% end behind it. In a half-space the former would escape if there were no surface barrier. These fractions have a sampling error of about 0.03 percentage points and belong to the power law; with the universal cross section they are nearly twice as large, between 1.5% and 2%. Equation (12) does not hold for a half-space: after the first path element the ion is no longer at the surface, so the remaining problem is not the original one with a shifted target depth, as (3) assumes.

Crystal order breaks the assumption of independent collisions. Let \(d=0.408/\sqrt2\) nm be the atomic spacing along a \(\langle110\rangle\) row. The low-energy string estimate of the channelling angle is

\[
\psi_2=\left(\frac{\sqrt3\,a\,\psi_1}{\sqrt2\,d}\right)^{1/2},
\qquad \psi_1=\left(\frac{2Z^2e_c^2}{E_0d}\right)^{1/2}, \tag{34}
\]

which gives about \(11^\circ\). The present result should therefore not be applied to a gold crystal aligned with such a row. The change in range due to channelling has not been calculated here.

The remaining projected range at 10 eV, measured along the direction the ion has at that energy, is 0.022 nm, or 0.4% of the initial value. The power law stops slow ions much more strongly than the universal formula does: with the universal cross section, extrapolated to zero energy, this remaining range is about 0.20 nm, or 3% of the total. At such energies the binary cross section relies on impact parameters larger than the atomic spacing allows; limiting them to \((\pi N^{2/3})^{-1/2}\approx0.145\) nm halves the nuclear stopping at 10 eV and raises this figure appreciably, so only its order of magnitude is meaningful. The effect on the mean depth is much smaller than either figure, because earlier collisions have made the directions at 10 eV nearly random. Ending the motion at 10 eV changes \(R_p\) by less than 0.1% with either force law. Erosion matters more at high dose. For an assumed rough sputter yield of 30 atoms per ion, a layer of thickness \(R_p\) is removed at a dose of \(NR_p/30=1.2\times10^{15}\ \mathrm{cm^{-2}}\). A static implantation profile requires a dose well below this value. The moments computed for the power-law model are listed in the numerical output.

## Computed values

```
Test case: target/ion mass ratio 0.5, k 0.3 (dimensionless)
Trajectories per run: 80000; soft limit T/E: 0.001
Largest deviation, allowed moments: 0.96 standard errors
Largest deviation, forbidden moments: 1.56 standard errors
F(3,1) without upper neighbour: 45.6 standard errors off
Gold energy: 50 keV; Z: 79; mass: 197 u
Lattice constant (rough): 0.408 nm; density: 58.90 nm^-3
Screening length: 0.00772 nm; lambda_1/3: 1.309
Cross-section constant C: 2.1528 nm^2 eV^(2/3)
Length unit L: 10.705 nm; electronic parameter k: 0.1413
Nuclear stopping at E0: 7006 eV/nm
Electronic stopping at E0: 660 eV/nm
Integrals I1(2/3), I0(4/3), I2(4/3): 1.67423, 1.83680, 3.04600
Elastic-only projected range: 6.394 nm
Elastic-only depth straggling: 3.731 nm
Moment F(n=1,l=1): 2.028 nm^1
Moment F(n=2,l=0): 21.685 nm^2
Moment F(n=2,l=2): 5.3897 nm^2
Moment F(n=3,l=1): 115.37 nm^3
Moment F(n=3,l=3): 16.335 nm^3
Moment F(n=4,l=0): 1542 nm^4
Moment F(n=4,l=2): 585.04 nm^4
Moment F(n=4,l=4): 53.9 nm^4
F(3,1) source, lower part F(2,0): 21.685 nm^2
F(3,1) source, upper part 2F(2,2): 10.779 nm^2
Projected range: 6.084 nm = 60.84 angstrom
Depth straggling: 3.409 nm
Lateral straggling, one axis: 2.865 nm
Skewness: 0.586; kurtosis: 3.241
At 45 degree tilt: mean 4.302 nm, std 3.149 nm
Projected range at 20 keV: 3.326 nm
Projected range at 10 keV: 2.105 nm
Trajectory mean depth, soft limit: 6.168 nm
Moment-equation mean, same limit: 6.145 nm
Fraction ending at negative depth: 0.86 %
Fraction ever crossing the surface plane: 0.95 %
Nuclear stopping universal/power at 50 keV: 0.907
Nuclear stopping universal/power at 1 keV: 0.553
Mean-loss path, power law: 9.956 nm
Mean-loss path, universal: 13.169 nm
Projected range left at 10 eV: 0.0216 nm
Axial channelling angle estimate, <110>: 11.0 degrees
Assumed rough sputter yield: 30 atoms/ion
Dose eroding one projected range: 1.19e+15 cm^-2
```
